# Finite-difference weights on cubic and hexagonal k meshes: a program that tests the result

```python
"""Finite-difference weights on k meshes.

Result under test: sum_b w_b b_i b_j = delta_ij is met by
  cubic meshes:    one nearest shell, w = 3/(Z b^2), Z = 6, 8, 12
  hexagonal mesh:  w_p = 1/(3 p^2) for six in-plane neighbours of length p,
                   w_q = 1/(2 q^2) for two vertical neighbours of length q.
Weights are found by enumerating mesh vectors and solving the six linear
equations, then compared with the formulas. They are then used for a band
gradient and for the spread of a confined p_z-shaped Wannier function.
Lengths in angstrom, k in 1/angstrom, energies in eV.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants

BOHR = physical_constants["Bohr radius"][0] * 1e10


def mesh_shells(lattice, divisions):
    """Mesh vectors grouped by length, shortest first (origin left out)."""
    reciprocal = 2 * np.pi * np.linalg.inv(lattice).T
    steps = reciprocal / np.array(divisions)[:, None]
    integers = [n for n in itertools.product(range(-3, 4), repeat=3) if any(n)]
    vectors = np.array(integers) @ steps
    lengths = np.linalg.norm(vectors, axis=1)
    order = np.argsort(lengths)
    cuts = np.where(np.diff(lengths[order]) > 1e-8)[0] + 1
    return np.split(vectors[order], cuts)


def solve_weights(shells):
    """Least-squares weights, largest violation of completeness, rank."""
    columns = []
    for shell in shells:
        t = shell.T @ shell
        columns.append([t[0, 0], t[1, 1], t[2, 2], t[0, 1], t[1, 2], t[0, 2]])
    matrix = np.array(columns).T
    target = np.array([1.0, 1, 1, 0, 0, 0])
    weights, _, rank, _ = np.linalg.lstsq(matrix, target, rcond=None)
    return weights, np.max(np.abs(matrix @ weights - target)), rank


def band(k, hops, t):
    return -2 * np.sum(t * np.cos(hops @ k))


def band_gradient(k, hops, t):
    return 2 * (t * np.sin(hops @ k)) @ hops


def mesh_gradient(k, hops, t, vectors, weights, scale=1.0):
    """Finite-difference gradient; scale shrinks the mesh spacing."""
    total = np.zeros(3)
    for b, w in zip(vectors * scale, weights / scale**2):
        total += w * b * (band(k + b, hops, t) - band(k, hops, t))
    return total


def show(label, vector, unit):
    print(label, " ".join(f"{x:.4f}" for x in vector), unit)


k_point = np.array([0.30, 0.20, 0.25])

# Cubic crystals: the mesh is the reciprocal lattice, scaled down
edge, n_cubic = 4.0, 10
cubic = {
    "sc crystal, sc mesh": (edge * np.eye(3), 6),
    "fcc crystal, bcc mesh": (
        edge / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]), 8),
    "bcc crystal, fcc mesh": (
        edge / 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]), 12),
}
print(f"cubic edge {edge:.1f} angstrom, divisions {n_cubic} per direction")
for name, (lattice, expected_count) in cubic.items():
    shell = mesh_shells(lattice, [n_cubic] * 3)[0]
    count, length = len(shell), np.linalg.norm(shell[0])
    (weight,), violation, rank = solve_weights([shell])
    assert count == expected_count and rank == 1
    assert violation < 1e-10
    assert abs(weight * count * length**2 / 3 - 1) < 1e-10
    # unequal hoppings, so that the band itself has no cubic symmetry
    t = np.array([1.0, 0.7, 0.4])
    exact = band_gradient(k_point, lattice, t)
    errors = [np.linalg.norm(mesh_gradient(
        k_point, lattice, t, shell, np.full(count, weight), s) - exact)
        for s in (0.5, 0.25)]
    assert errors[1] < 0.02 * np.linalg.norm(exact)
    assert abs(errors[0] / errors[1] - 4) < 0.2
    print(f"{name}: Z = {count}, b = {length:.5f} 1/angstrom, "
          f"w = {weight:.4f} angstrom^2")

# Unequal divisions can spoil the one-shell rule, as in this sc crystal
uneven = mesh_shells(edge * np.eye(3), [10, 10, 8])[0]
assert solve_weights([uneven])[1] > 0.1


# Hexagonal crystal
def hexagonal(a, c):
    return np.array([[a, 0, 0], [-a / 2, np.sqrt(3) * a / 2, 0], [0, 0, c]])


a, c, n_plane, n_axis = 3.0, 5.0, 12, 8
lattice = hexagonal(a, c)
shells = mesh_shells(lattice, [n_plane, n_plane, n_axis])
vertical, planar = shells[0], shells[1]
assert len(vertical) == 2 and len(planar) == 6
assert np.allclose(planar[:, 2], 0) and np.allclose(vertical[:, :2], 0)
p, q = np.linalg.norm(planar[0]), np.linalg.norm(vertical[0])
(w_p, w_q), violation, rank = solve_weights([planar, vertical])
assert violation < 1e-10 and rank == 2
assert abs(w_p * 3 * p**2 - 1) < 1e-10
assert abs(w_q * 2 * q**2 - 1) < 1e-10
assert abs(w_p / (a**2 * n_plane**2 / (16 * np.pi**2)) - 1) < 1e-10
assert abs(w_q / (c**2 * n_axis**2 / (8 * np.pi**2)) - 1) < 1e-10
assert solve_weights([planar])[1] > 0.1
assert solve_weights([vertical])[1] > 0.1
print(f"hexagonal a = {a:.1f} angstrom, c = {c:.1f} angstrom, "
      f"mesh {n_plane} x {n_plane} x {n_axis}")
print(f"in-plane neighbour length p = {p:.5f} 1/angstrom")
print(f"vertical neighbour length q = {q:.5f} 1/angstrom")
print(f"w_p = {w_p:.4f} angstrom^2 = {w_p / BOHR**2:.4f} bohr^2")
print(f"w_q = {w_q:.4f} angstrom^2 = {w_q / BOHR**2:.4f} bohr^2")

# Equal lengths p = q: one shell by length, but one weight fails
equal = mesh_shells(hexagonal(1.0, np.sqrt(3) / 2), [1, 1, 1])[0]
assert len(equal) == 8 and solve_weights([equal])[1] > 0.1
flat = np.abs(equal[:, 2]) < 1e-9
assert solve_weights([equal[flat], equal[~flat]])[1] < 1e-10

# Special ratio p^2 = 2 q^2: the oblique shell of 12 suffices alone
oblique = mesh_shells(hexagonal(1.0, np.sqrt(1.5)), [1, 1, 1])[2]
assert len(oblique) == 12 and solve_weights([oblique])[1] < 1e-10
# The same kind of shell fails at the ratio of the worked example
assert len(shells[2]) == 12 and solve_weights([shells[2]])[1] > 0.1

# Common weight with the right trace but the wrong tensor
neighbours = np.vstack([planar, vertical])
weights = np.array([w_p] * 6 + [w_q] * 2)
common = 3 / np.sum(neighbours**2)
faulty = np.full(8, common)
faulty_tensor = common * neighbours.T @ neighbours
assert abs(np.trace(faulty_tensor) - 3) < 1e-10
print(f"faulty common weight = {common:.4f} angstrom^2")
show("its tensor diagonal (should be 1 1 1):", np.diag(faulty_tensor), "")

# Band gradient
hops = np.array([lattice[0], lattice[1], lattice[0] + lattice[1], lattice[2]])
t = np.array([1.0, 1.0, 1.0, 0.3])
exact = band_gradient(k_point, hops, t)
coarse = mesh_gradient(k_point, hops, t, neighbours, weights)
fine = mesh_gradient(k_point, hops, t, neighbours, weights, 0.5)
finer = mesh_gradient(k_point, hops, t, neighbours, weights, 0.25)
wrong = mesh_gradient(k_point, hops, t, neighbours, faulty, 0.01)
err = [np.linalg.norm(g - exact) for g in (coarse, fine, finer)]
assert abs(err[1] / err[2] - 4) < 0.2
assert err[2] < 0.02 * np.linalg.norm(exact)
assert np.linalg.norm(wrong - exact) > 0.1 * np.linalg.norm(exact)
print(f"hoppings: in-plane {t[0]:.1f} eV, vertical {t[3]:.1f} eV")
show("k point:", k_point, "1/angstrom")
show("gradient, exact:", exact, "eV angstrom")
show("gradient, mesh:", coarse, "eV angstrom")
show("gradient, half spacing:", fine, "eV angstrom")
show("gradient, faulty weight, spacing/100:", wrong, "eV angstrom")
print(f"gradient error, mesh: {err[0]:.4f} eV angstrom")
print(f"gradient error, half spacing: {err[1]:.4f} eV angstrom")

# Spread of w(r) ~ z (1 - r^2/R^2) inside a sphere of radius R, zero outside
radius = 1.2
assert 2 * radius < min(a, c)  # no overlap with translated copies
x, gx = np.polynomial.legendre.leggauss(30)
r = radius * (x + 1) / 2
phi = 2 * np.pi * np.arange(32) / 32
rr, cos_t, ph = np.meshgrid(r, x, phi, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
points = np.stack([rr * sin_t * np.cos(ph), rr * sin_t * np.sin(ph),
                   rr * cos_t], axis=-1).reshape(-1, 3)
volume = (gx[:, None, None] * gx[None, :, None] * rr**2).ravel()
amplitude = points[:, 2] * (1 - np.sum(points**2, axis=1) / radius**2)
density = volume * amplitude**2
density /= density.sum()
moments = density @ points**2
true_spread = moments.sum()
assert np.allclose(density @ points, 0, atol=1e-12)
assert abs(true_spread - 5 * radius**2 / 11) < 1e-10


def mesh_spread(vectors, weights, scale=1.0):
    overlaps = density @ np.exp(-1j * points @ (vectors * scale).T)
    return np.sum(weights / scale**2 * (1 - np.abs(overlaps)**2))


spread = mesh_spread(neighbours, weights)
spread_half = mesh_spread(neighbours, weights, 0.5)
spread_faulty = mesh_spread(neighbours, faulty, 0.01)
ratio = (spread - true_spread) / (spread_half - true_spread)
assert abs(ratio - 4) < 0.05
assert abs(spread_half / true_spread - 1) < 0.01
assert abs(spread_faulty / true_spread - 1) > 0.1
print(f"sphere radius R = {radius:.1f} angstrom")
show("<x^2> <y^2> <z^2>:", moments, "angstrom^2")
print(f"spread, exact: {true_spread:.5f} angstrom^2")
print(f"spread, mesh: {spread:.5f} angstrom^2")
print(f"spread, half spacing: {spread_half:.5f} angstrom^2")
print(f"spread error ratio on halving the spacing: {ratio:.3f}")
print(f"spread, faulty weight, spacing/100: {spread_faulty:.5f} angstrom^2")
print("verified")
```

Running it gives:

```
cubic edge 4.0 angstrom, divisions 10 per direction
sc crystal, sc mesh: Z = 6, b = 0.15708 1/angstrom, w = 20.2642 angstrom^2
fcc crystal, bcc mesh: Z = 8, b = 0.27207 1/angstrom, w = 5.0661 angstrom^2
bcc crystal, fcc mesh: Z = 12, b = 0.22214 1/angstrom, w = 5.0661 angstrom^2
hexagonal a = 3.0 angstrom, c = 5.0 angstrom, mesh 12 x 12 x 8
in-plane neighbour length p = 0.20153 1/angstrom
vertical neighbour length q = 0.15708 1/angstrom
w_p = 8.2070 angstrom^2 = 29.3078 bohr^2
w_q = 20.2642 angstrom^2 = 72.3649 bohr^2
faulty common weight = 10.2374 angstrom^2
its tensor diagonal (should be 1 1 1): 1.2474 1.2474 0.5052 
hoppings: in-plane 1.0 eV, vertical 0.3 eV
k point: 0.3000 0.2000 0.2500 1/angstrom
gradient, exact: 6.9653 4.6465 2.8470 eV angstrom
gradient, mesh: 6.6514 4.4371 2.5632 eV angstrom
gradient, half spacing: 6.8860 4.5936 2.7743 eV angstrom
gradient, faulty weight, spacing/100: 8.6885 5.7961 1.4383 eV angstrom
gradient error, mesh: 0.4722 eV angstrom
gradient error, half spacing: 0.1198 eV angstrom
sphere radius R = 1.2 angstrom
<x^2> <y^2> <z^2>: 0.1309 0.1309 0.3927 angstrom^2
spread, exact: 0.65455 angstrom^2
spread, mesh: 0.65251 angstrom^2
spread, half spacing: 0.65404 angstrom^2
spread error ratio on halving the spacing: 3.995
spread, faulty weight, spacing/100: 0.52500 angstrom^2
verified
```
